**Madelung energy of cubic fluorite HfO₂ by Ewald and direct sums**

For point charges +4e on Hf and −2e on O, the energy per formula unit is −20.155 e²/d, where d is the Hf–O distance. The program asserts that the Ewald total agrees to within 10⁻⁹ e²/d for four values of the splitting parameter η, and that a short cutoff destroys this agreement. It tests the Gaussian potential and the mean of the short-range part by quadrature, and the structure-factor rule against explicit phase sums. A short sum over six real-space and five reciprocal-space shells is asserted to lie within 10⁻⁴ e²/d of the converged total. Bare 1/r sums over two different neutral cubic cells reproduce the energy within the asserted 10⁻³ e²/d, and their site potentials differ from the Ewald values by the predicted constants. For d = 0.22 nm the output gives −131.92 eV, together with an estimate of the neglected repulsion, the purely electrostatic effects of scaled charges and of an oxygen displacement, and the classical vibrational energy, which is too low for the stiff oxide modes at 300 K because it leaves out zero-point motion. The scaled-charge energy is measured from separated ions of fractional charge and leaves out covalent bonding, so its difference from −131.92 eV is not a correction to the lattice energy. The Born repulsion formula is tested by finite differences of the energy with respect to volume.

## Verification by program

```python
"""Madelung energy of cubic fluorite HfO2 with formal charges +4 and -2.

Result under test: E = -20.16 e^2/d per formula unit, for any Ewald splitting
parameter eta, once the real-space and reciprocal-space sums are converged.
d   : nearest Hf-O distance (unit of length in the lattice sums)
a   : edge of the conventional cube, a = 4 d / sqrt(3)
eta : inverse width in the split 1/r = erfc(eta r)/r + erf(eta r)/r
S   : structure factor, sum of q exp(i G.r) over one primitive cell
Energies in the lattice sums are in e^2/d, potentials in e/d.
The independent road sums bare 1/r over neutral cells with no low multipoles.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf, erfc

a = 4 / np.sqrt(3)
fcc = a / 2 * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
cube = a * np.eye(3)
volume = abs(np.linalg.det(fcc))
tau = a / 4 * np.ones(3)
sites = np.array([np.zeros(3), tau, -tau])
charges = np.array([4., -2., -2.])


def lattice_points(vectors, radius):
    """All lattice vectors no longer than radius."""
    dual = np.linalg.inv(vectors).T
    top = np.floor(radius * np.linalg.norm(dual, axis=1)).astype(int) + 1
    axes = [np.arange(-n, n + 1) for n in top]
    grid = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    points = grid @ vectors
    return points[np.linalg.norm(points, axis=1) <= radius + 1e-9]


def pair_distances(cell, positions, cutoff):
    """Distances [i, j, translation]; self and far pairs become infinite."""
    diff = positions[None, :, :] - positions[:, None, :]
    margin = np.linalg.norm(diff, axis=-1).max()
    shifts = lattice_points(cell, cutoff + margin)
    dist = np.linalg.norm(diff[:, :, None, :] + shifts, axis=-1)
    dist[(dist < 1e-9) | (dist > cutoff)] = np.inf
    return dist


def ewald(cell, positions, q, eta, reach=6.5):
    """Energy parts (real, reciprocal, self) and the site potentials."""
    omega = abs(np.linalg.det(cell))
    dist = pair_distances(cell, positions, reach / eta)
    real = np.einsum("ijm,j->i", erfc(eta * dist) / dist, q)
    g = lattice_points(2 * np.pi * np.linalg.inv(cell).T, 2 * reach * eta)
    g = g[np.linalg.norm(g, axis=1) > 1e-9]
    g2 = np.sum(g**2, axis=1)
    phase = np.exp(1j * positions @ g.T)
    kernel = 4 * np.pi / omega * np.exp(-g2 / (4 * eta**2)) / g2
    recip = ((phase.conj() * (q @ phase)) @ kernel).real
    own = -2 * eta / np.sqrt(np.pi) * q
    parts = np.array([0.5 * q @ v for v in (real, recip, own)])
    return parts, real + recip + own


# Gaussian charge: potential from Gauss's law against erf(eta r)/r
for eta, r in ((0.7, 0.4), (1.5, 1.0), (2.0, 0.8)):
    def density(s):
        return (eta / np.sqrt(np.pi))**3 * np.exp(-(eta * s)**2)
    inner = quad(lambda s: 4 * np.pi * s**2 * density(s), 0, r)[0]
    outer = quad(lambda s: 4 * np.pi * s * density(s), r, np.inf)[0]
    assert abs(inner / r + outer - erf(eta * r) / r) < 1e-7
    centre = quad(lambda s: 4 * np.pi * s * density(s), 0, np.inf)[0]
    assert abs(centre - 2 * eta / np.sqrt(np.pi)) < 1e-7
    whole = quad(lambda s: 4 * np.pi * s * erfc(eta * s), 0, np.inf)[0]
    assert abs(whole - np.pi / eta**2) < 1e-7

print(f"cube edge a = {a:.5f} d, primitive volume = {volume:.5f} d^3")

# independence of eta, and its loss when the sums are cut short
etas = (0.6, 1.0, 1.5, 2.2)
print("eta*d: real, reciprocal, self, total (e^2/d)")
totals = []
for eta in etas:
    parts, potentials = ewald(fcc, sites, charges, eta)
    totals.append(parts.sum())
    print(f"{eta:.1f}: " + ", ".join(f"{p:.6f}" for p in parts)
          + f", {parts.sum():.8f}")
assert np.ptp(totals) < 1e-9
energy = totals[2]
assert round(energy, 2) == -20.16
print(f"reduced Madelung constant M = {-energy / 8:.6f}")
spreads = {}
for reach in (2.0, 3.0, 4.0, 6.5):
    values = [ewald(fcc, sites, charges, e, reach)[0].sum() for e in etas]
    spreads[reach] = np.ptp(values)
    print(f"cut at eta*r = G/(2 eta) = {reach}: spread over eta "
          f"{spreads[reach]:.1e} e^2/d")
assert spreads[2.0] > 1e-3 and spreads[6.5] < 1e-9

# short hand calculation by shells at eta*d = 1.5
eta = 1.5
dist = pair_distances(fcc, sites, 10.0)
weight = 0.5 * charges[:, None, None] * charges[None, :, None]
weight = np.broadcast_to(weight, dist.shape)
finite = np.isfinite(dist)
r_all, w_all = dist[finite], weight[finite]
keys = np.rint(3 * r_all**2).astype(int)
hand = -eta / np.sqrt(np.pi) * np.sum(charges**2)
print("real shells at eta*d=1.5: r/d, sum of q q' (e^2), energy (e^2/d)")
for key in np.unique(keys)[:6]:
    chosen = keys == key
    r, w = r_all[chosen].mean(), w_all[chosen].sum()
    term = w * erfc(eta * r) / r
    hand += term
    print(f"  {r:.4f}, {w:.0f}, {term:.6f}")
g = lattice_points(2 * np.pi * np.linalg.inv(fcc).T, 20.0)
hkl = np.rint(g * a / (2 * np.pi)).astype(int)
assert np.allclose(hkl * 2 * np.pi / a, g)
structure = charges @ np.exp(1j * sites @ g.T)
rule = {0: 0, 1: 4, 2: 8, 3: 4}
expected = np.array([rule[int(n) % 4] for n in hkl.sum(axis=1)])
assert np.max(np.abs(structure - expected)) < 1e-9
norms = np.sum(hkl**2, axis=1)
print("reciprocal shells: hkl, number, S (e), energy (e^2/d)")
for norm in np.unique(norms)[1:6]:
    chosen = norms == norm
    g2 = norm * (2 * np.pi / a)**2
    size = np.abs(structure[chosen])
    term = (2 * np.pi / volume * np.sum(size**2)
            * np.exp(-g2 / (4 * eta**2)) / g2)
    hand += term
    name = "".join(str(n) for n in sorted(abs(hkl[chosen][0]))[::-1])
    print(f"  {name}, {chosen.sum()}, {size.mean():.0f}, {term:.6f}")
print(f"sum of these shells and self term = {hand:.6f} e^2/d")
assert abs(hand - energy) < 1e-4

# adding ions one by one in growing spheres does not settle
radii = np.arange(8.0, 9.9, 0.1)
naive = [np.sum((w_all / r_all)[r_all <= r]) for r in radii]
print(f"bare ion sums, radius 8 to 9.8 d: {min(naive):.1f} to "
      f"{max(naive):.1f} e^2/d")
assert np.ptp(naive) > 1


# independent road: bare 1/r sums over neutral cubic cells
def cell_sum(offsets, q, lattice, point, radius):
    centres = lattice_points(lattice, radius)
    total = 0.0
    for offset, charge in zip(offsets, q):
        r = np.linalg.norm(centres + offset - point, axis=1)
        r[r < 1e-9] = np.inf
        total += charge * np.sum(1 / r)
    return total


corners = a / 4 * np.array(list(itertools.product((-1, 1), repeat=3)))
edges = a / 2 * np.array([v for v in itertools.product((-1, 0, 1), repeat=3)
                          if np.count_nonzero(v) == 2])
hafnium = np.zeros((1, 3))
models = {
    "Hf + 8 quarter O": (np.vstack([hafnium, corners]),
                         np.array([4.] + [-0.5] * 8), fcc),
    "cube, shared edges": (np.vstack([hafnium, edges, corners]),
                           np.array([4.] + [1.] * 12 + [-2.] * 8), cube)}
print(f"Ewald potentials Hf, O = {potentials[0]:.5f}, "
      f"{potentials[1]:.5f} e/d")
for name, (offsets, q, lattice) in models.items():
    assert abs(q.sum()) < 1e-12
    assert np.allclose(q @ offsets, 0)
    second = np.einsum("n,ni,nj->ij", q, offsets, offsets)
    assert np.allclose(second, np.trace(second) / 3 * np.eye(3))
    third = np.einsum("n,ni,nj,nk->ijk", q, offsets, offsets, offsets)
    assert np.allclose(third, 0)
    phi_hf, phi_o = [cell_sum(offsets, q, lattice, p, 14 * a)
                     for p in (np.zeros(3), tau)]
    direct = 2 * phi_hf - 2 * phi_o
    omega = abs(np.linalg.det(lattice))
    shift = -2 * np.pi / (3 * omega) * np.trace(second)
    print(f"{name}: Hf {phi_hf:.5f}, O {phi_o:.5f} e/d, "
          f"predicted shift {shift:.5f}")
    print(f"  direct energy = {direct:.5f} e^2/d")
    assert abs(direct - energy) < 1e-3
    assert abs(phi_hf - potentials[0] - shift) < 1e-3
    assert abs(phi_o - potentials[1] - shift) < 1e-3

# worked example in engineering units
d_nm = 0.22
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
energy_ev = energy * coulomb / d_nm
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
print(f"example d = {d_nm} nm, a = {a * d_nm:.4f} nm, "
      f"e^2/(4 pi eps0) = {coulomb:.5f} eV nm")
print(f"Madelung energy = {energy_ev:.2f} eV = "
      f"{energy * bohr_nm / d_nm:.4f} hartree per HfO2")

# neglected repulsion: Born power law balanced at d, rough bulk modulus
bulk_gpa = 250.0
bulk = bulk_gpa * 1e9 * 1e-27 / const.e  # eV/nm^3
v0 = volume * d_nm**3
born = 1 + 9 * bulk * v0 / abs(energy_ev)
repulsion = abs(energy_ev) / born


def lattice_energy(v):
    x = (v / v0)**(1 / 3)
    return energy_ev / x + repulsion / x**born


h = 1e-3 * v0
low, mid, high = [lattice_energy(v0 + s * h) for s in (-1, 0, 1)]
assert abs((high - low) / (2 * h)) < 1e-4 * bulk
assert abs(v0 * (high - 2 * mid + low) / h**2 / bulk - 1) < 1e-3
print(f"rough bulk modulus {bulk_gpa:.0f} GPa, volume {v0:.5f} nm^3: "
      f"Born exponent {born:.2f}")
print(f"neglected repulsion = {repulsion:.1f} eV, "
      f"{100 / born:.0f} % of the Madelung energy")

# all charges reduced by one factor: electrostatic part only, without
# covalent bonding, relative to separated ions of the reduced charges
factor = 0.7
reduced = ewald(fcc, sites, factor * charges, 1.5)[0].sum()
print(f"charges times {factor}: energy = "
      f"{reduced * coulomb / d_nm:.1f} eV")

# neglected distortion: alternating oxygen columns moved along z
hf_frac = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
o_frac = np.array(list(itertools.product((.25, .75), repeat=3)))
big_q = np.array([4.] * 4 + [-2.] * 8)
ideal = np.vstack([hf_frac, o_frac]) * a
ideal_energy = ewald(cube, ideal, big_q, 1.3)[0].sum() / 4
assert abs(ideal_energy - energy) < 1e-9
move_nm = 0.025
moved = ideal.copy()
sign = np.where(o_frac[:, 0] == o_frac[:, 1], 1, -1)
moved[4:, 2] += sign * move_nm / d_nm
change = ewald(cube, moved, big_q, 1.3)[0].sum() / 4 - energy
print(f"oxygen columns moved by {move_nm} nm: electrostatic change = "
      f"{change * coulomb / d_nm:.3f} eV per HfO2")

temperature = 300.0
thermal = 9 * const.k * temperature / const.e
print(f"classical vibrational energy 9kT at {temperature:.0f} K = "
      f"{thermal:.3f} eV per HfO2")
print("OK")
```

It prints:

```
cube edge a = 2.30940 d, primitive volume = 3.07920 d^3
eta*d: real, reciprocal, self, total (e^2/d)
0.6: -12.030812, 0.000002, -8.124330, -20.15513952
1.0: -6.676378, 0.061788, -13.540550, -20.15513952
1.5: -1.829515, 1.985201, -20.310825, -20.15513952
2.2: -0.112384, 9.746455, -29.789210, -20.15513952
reduced Madelung constant M = 2.519392
cut at eta*r = G/(2 eta) = 2.0: spread over eta 3.6e-01 e^2/d
cut at eta*r = G/(2 eta) = 3.0: spread over eta 3.6e-03 e^2/d
cut at eta*r = G/(2 eta) = 4.0: spread over eta 1.8e-06 e^2/d
cut at eta*r = G/(2 eta) = 6.5: spread over eta 2.8e-14 e^2/d
real shells at eta*d=1.5: r/d, sum of q q' (e^2), energy (e^2/d)
  1.0000, -64, -2.169271
  1.1547, 24, 0.297342
  1.6330, 144, 0.046913
  1.9149, -192, -0.004878
  2.0000, 32, 0.000353
  2.3094, 72, 0.000030
reciprocal shells: hkl, number, S (e), energy (e^2/d)
  111, 8, 4, 0.997449
  200, 6, 8, 0.986008
  220, 12, 0, 0.000000
  311, 24, 4, 0.001133
  222, 8, 8, 0.000608
sum of these shells and self term = -20.155137 e^2/d
bare ion sums, radius 8 to 9.8 d: -154.9 to 90.5 e^2/d
Ewald potentials Hf, O = -6.55222, 3.52535 e/d
Hf + 8 quarter O: Hf -3.83152, O 6.24605 e/d, predicted shift 2.72070
  direct energy = -20.15514 e^2/d
cube, shared edges: Hf -9.27291, O 0.80466 e/d, predicted shift -2.72070
  direct energy = -20.15514 e^2/d
example d = 0.22 nm, a = 0.5081 nm, e^2/(4 pi eps0) = 1.43996 eV nm
Madelung energy = -131.92 eV = -4.8480 hartree per HfO2
rough bulk modulus 250 GPa, volume 0.03279 nm^3: Born exponent 4.49
neglected repulsion = 29.4 eV, 22 % of the Madelung energy
charges times 0.7: energy = -64.6 eV
oxygen columns moved by 0.025 nm: electrostatic change = -1.118 eV per HfO2
classical vibrational energy 9kT at 300 K = 0.233 eV per HfO2
OK
```
